# Potential of zero charge and work function: is the dipole sum constant?

## 1. Conventions

- $e>0$. Electron energies are in eV, potentials in V.
- Metal $M$ has work function $\Phi$, measured from the Fermi level to the vacuum just outside its clean, dry face. The same face touches the solution $S$.
- Outer (Volta) potentials, just outside each phase: $\psi_M$, $\psi_S$. Inner (Galvani) potentials: $\phi_M$, $\phi_S$. Surface potentials: $\chi=\phi-\psi$.
- $\Delta\psi=\psi_M-\psi_S$, taken at the potential of zero charge.
- Zero charge means that the electrolyte holds no excess ionic charge. By Gauss's law, the metal and any solvent layer bonded to it are then neutral as a whole, and no mean field extends into the solution.
- Potentials $E$ refer to the standard hydrogen electrode (SHE). Its solution and that of $M$ are taken to have the same outer potential $\psi_S$.

## 2. The cycle through the vacuum

Take an electron from the Fermi level of $M$ to the vacuum just outside the solution.

1. Fermi level to vacuum outside $M$: work $\Phi$.
2. Vacuum outside $M$ to vacuum outside $S$: work $-e(\psi_S-\psi_M)=e\,\Delta\psi$.

The total is

$$w=\Phi+e\,\Delta\psi .$$

So the Fermi level of $M$ lies $w$ below the vacuum outside the solution. For the SHE the same work is $eE_{\rm abs}$. A voltmeter reads the difference of Fermi levels divided by $-e$, hence

$$E_{\rm pzc}=\frac{\Phi}{e}+\Delta\psi-E_{\rm abs}. \tag{1}$$

**What $\Delta\psi$ contains.** At zero charge the inner potential difference comes from dipoles:

$$\phi_M-\phi_S=g_M({\rm dip})-g_S({\rm dip}).$$

Here $g_M({\rm dip})$ is the contribution of the metal's surface electrons in contact with the solution. The solvent contributes $-g_S({\rm dip})$. Insert $\phi=\psi+\chi$ for both phases and set $\delta\chi_M=g_M({\rm dip})-\chi_M$:

$$\Delta\psi=\delta\chi_M-g_S({\rm dip})+\chi_S. \tag{2}$$

Adding one constant to both $g_S({\rm dip})$ and $\chi_S$ leaves (2) unchanged. Data for $E_{\rm pzc}$, $\Phi$ and $E_{\rm abs}$ therefore fix the sum, not its terms.

## 3. Where the assumption enters

Equation (1) holds for each metal with its own $\Delta\psi$. Write it for $M$ and for a reference metal $R$, and subtract:

$$E_{\rm pzc}(M)-E_{\rm pzc}(R)=\frac{\delta\Phi}{e}+\big[\Delta\psi(M)-\Delta\psi(R)\big],\qquad \delta\Phi=\Phi-\Phi_R. \tag{3}$$

The assumption sets the bracket to zero. Then $E_{\rm pzc}$ follows $\Phi/e$ with unit slope. The cycle itself does not supply this step. Along a smooth series of metals the slope is

$$e\,\frac{dE_{\rm pzc}}{d\Phi}=1+e\,\frac{d\,\Delta\psi}{d\Phi},$$

which equals 1 where $\Delta\psi$ is stationary in $\Phi$. $E_{\rm abs}$ cancels in (3), so it does not affect the correction.

## 4. The first correction

**Model.** A bonded solvent layer exchanges electrons with the metal.

- The layer's charge $\sigma_L$ per area sits in a plane at distance $d$ from the metal's charge plane. The gap has permittivity $\varepsilon=\varepsilon_r\varepsilon_0$.
- The layer has $D$ electron states per area and energy, constant over the energies used.
- These states are fixed in energy relative to the vacuum outside the solution.
- All other dipole contributions are the same on $R$ and $M$.

**Step 1: charge.** A larger $w$ means a lower Fermi level. A rise $\delta w$ empties $D\,\delta w$ states per area:

$$\delta\sigma_L=eD\,\delta w .$$

Temperature drops out for constant $D$. With the Fermi function $f$, a shift of the Fermi level by $\delta$ gives $\int[f(\epsilon-\delta)-f(\epsilon)]\,d\epsilon=\delta$.

**Step 2: potential.** Zero total charge puts $-\delta\sigma_L$ on the metal. The added field points from the layer to the metal, so the metal side becomes more negative:

$$\delta(\Delta\psi)=-\frac{d}{\varepsilon}\,\delta\sigma_L .$$

A layer charge spread uniformly about $d$ gives the same drop, so in this step $d$ is the distance to the centre of the charge.

**Step 3: self-consistency.** Define

$$y=\frac{e^2Dd}{\varepsilon}.$$

Steps 1 and 2 give $e\,\delta(\Delta\psi)=-y\,\delta w$. Since $\delta w=\delta\Phi+e\,\delta(\Delta\psi)$,

$$\delta w=\frac{\delta\Phi}{1+y},\qquad \delta(\Delta\psi)=-\frac{y}{1+y}\,\frac{\delta\Phi}{e}. \tag{4}$$

The corrected result is

$$E_{\rm pzc}(M)=\frac{\Phi}{e}+\Delta\psi(R)-E_{\rm abs}-\frac{y}{1+y}\,\frac{\Phi-\Phi_R}{e}. \tag{5}$$

The slope is $s=1/(1+y)$.

- $D\to0$: $s\to1$, and the constant dipole sum returns.
- $D\to\infty$: $s\to0$, and $E_{\rm pzc}(M)\to E_{\rm pzc}(R)$ whatever the value of $\Phi$.

**Capacitor reading.** $y$ is the ratio of the layer's state capacitance $e^2D$ to the gap capacitance $\varepsilon/d$.

## 5. Check by energy

Start from the equilibrium at $R$, where terms linear in transferred charge cancel. Raise the work function by $\delta\Phi$ and move $n$ further electrons per area from the layer to the metal. The energy change per area is

$$G(n)=\frac{n^2}{2D}+\frac{e^2d\,n^2}{2\varepsilon}-n\,\delta\Phi .$$

The terms are the cost of emptying deeper layer states, the cost of the field, and the gain from the deeper Fermi level of the metal. The minimum lies at

$$n=\frac{D\,\delta\Phi}{1+y}.$$

The drop $-en\,d/\varepsilon$ reproduces (4).

## 6. Size for Pt(111)

**Inputs.** The compiled work function of Pt(111) is 5.91 eV (Tran 2019). The other parameters are assumed and define a model interface:

- SHE: assumed $E_{\rm abs}$ = 4.44 V.
- Reference metal: assumed $\Phi_R$ = 4.5 eV and assumed $\Delta\psi(R)$ = −0.3 V.
- Layer: assumed $D$ = 10¹⁴ eV$^{-1}$ cm$^{-2}$, $d$ = 0.2 nm and $\varepsilon_r$ = 2.

**Constant dipole sum.** Carrying $\Delta\psi(R)$ over to Pt(111) gives $E_{\rm pzc}$ = 1.17 V.

**Correction.**

- Work function difference: $\delta\Phi$ = 1.41 eV.
- Coupling: $y$ = 1.81, so the slope is $s$ = 0.356.
- Further electrons moved to the metal: $n$ = 5.02 × 10¹³ cm$^{-2}$.
- Change of the dipole sum: −0.908 V.
- Dipole sum at the Pt(111) model interface: $\Delta\psi$ = −1.21 V.
- Corrected result: $E_{\rm pzc}$ = 0.262 V.

The magnitude of $\Delta\psi$ is 20.4 % of $\Phi/e$. The correction is larger in magnitude than the corrected $E_{\rm pzc}$ itself. In this model the constant dipole sum therefore fails as an estimate of $E_{\rm pzc}$.

**Self-consistency matters.** To first order in $D$, (4) becomes $-y\,\delta\Phi/e$, here −2.55 V. This overstates the correction by the factor $1+y$, because it omits the rise of the metal's Fermi level as the drop builds up.

**Dependence on the layer.** All other inputs are kept; the first and last $D$ are further assumed values.

| $D$ (eV$^{-1}$ cm$^{-2}$) | $y$ | slope $s$ | correction (V) | $E_{\rm pzc}$ (V) |
|---|---|---|---|---|
| 10¹³ | 0.181 | 0.847 | −0.216 | 0.954 |
| 10¹⁴ | 1.81 | 0.356 | −0.908 | 0.262 |
| 10¹⁵ | 18.1 | 0.0524 | −1.34 | −0.166 |

## 7. If the density of states varies

Replace constant $D$ by a linear form about the reference value $w_R$, with filling up to a sharp Fermi level:

$$D(w)=D\left(1+\frac{w-w_R}{b}\right).$$

With $u=w-w_R$, the emptied states number $D\,(u+u^2/2b)$ per area. Self-consistency now reads

$$u+y\left(u+\frac{u^2}{2b}\right)=\delta\Phi .$$

Expand $u$ in powers of $\delta\Phi$:

$$u=\frac{\delta\Phi}{1+y}-\frac{y\,\delta\Phi^2}{2b\,(1+y)^3}+\dots$$

The linear term is (4) again. Equation (4) is thus the first correction for this varying $D$ too, with $D$ evaluated at the Fermi level of the reference interface.

For an assumed $b$ = 3 eV, the quadratic term shifts $E_{\rm pzc}$ of the Pt(111) model by −0.0270 V. Solving the equation in full gives a shift of −0.0245 V. The quadratic term is less than a twentieth of the linear correction.

## 8. Problem

Two metals carry the same kind of layer, with $d$ and $\varepsilon_r$ as in section 6 and constant $D$. A made-up data set gives the slope $e\,\delta E_{\rm pzc}/\delta\Phi$ = 0.6. Find $D$.

**Solution.** From $s=1/(1+y)$,

$$D=\frac{\varepsilon}{e^2d}\left(\frac1s-1\right),$$

which gives 3.68 × 10¹³ eV$^{-1}$ cm$^{-2}$. The slope fixes the product $Dd/\varepsilon$; a value of $D$ needs $d$ and $\varepsilon$ as further inputs.